# Quasiparticle effective mass at a nondegenerate band extremum

In a one-phonon model with rough parameters for GaN, an electron at the conduction-band minimum of a polar semiconductor keeps a quasiparticle weight \(Z=0.813\) when it couples to optical phonons. If its mass were the bare band mass divided by \(Z\), it would exceed that bare mass by 23 %. The curvature of its quasiparticle band, found by solving for the energy at neighbouring wave vectors, gives an increase of 6.6 %. The difference comes from the dependence of the self-energy on wave vector at fixed frequency.

## Setting and statement

Let \(\varepsilon(\mathbf k)\) be a bare band and \(\Sigma(\mathbf k,\omega)\) the matrix element of the self-energy in its Bloch state at \(\mathbf k\), with \(\omega\) measured as an energy. If \(\varepsilon\) is a Kohn–Sham band, \(\Sigma\) stands for the self-energy minus the exchange-correlation potential, which \(\varepsilon\) already contains. Subscripts \(i,j\) denote derivatives with respect to \(k_i,k_j\), and \(\omega\) a derivative with respect to frequency. Derivatives of \(\Sigma\) with respect to \(\mathbf k\) include the change of the Bloch state.

The assumptions are:

1. The band is nondegenerate, and off-diagonal elements of \(\Sigma\) are neglected.
2. Near \((\mathbf k_0,E_0)\), \(\varepsilon\) and \(\Sigma\) are real and twice continuously differentiable, so damping is negligible.
3. \(E_0=\varepsilon(\mathbf k_0)+\Sigma(\mathbf k_0,E_0)\), and \(1-\Sigma_\omega\neq0\) there.
4. \(\mathbf k_0\) is an extremum of the quasiparticle band \(E(\mathbf k)\).

**Theorem.** With \((1/m^*)_{ij}=E_{ij}/\hbar^2\) and \((1/m_b)_{ij}=\varepsilon_{ij}/\hbar^2\), both at \(\mathbf k_0\),
\[
\left(\frac1{m^*}\right)_{ij}=Z\left[\left(\frac1{m_b}\right)_{ij}+\frac1{\hbar^2}\,\Sigma_{ij}(\mathbf k_0,E_0)\right],\qquad
Z=\frac1{1-\Sigma_\omega(\mathbf k_0,E_0)} .
\]
The factor \(Z\) multiplies both terms.

## Two lemmas and the proof

**Lemma 1 (pole and slope).** A differentiable band \(E(\mathbf k)\) passes through \((\mathbf k_0,E_0)\). Its pole in the Green function has residue \(Z\), and \(E_i=Z(\varepsilon_i+\Sigma_i)\).

*Proof.* The Green function is \(G=1/D\) with \(D=\omega-\varepsilon(\mathbf k)-\Sigma(\mathbf k,\omega)\). Since \(\partial_\omega D=1-\Sigma_\omega\neq0\), the implicit function theorem gives a unique, twice differentiable solution of \(D=0\) near \(\mathbf k_0\). Close to it \(D\simeq(1-\Sigma_\omega)(\omega-E)\), so \(G\simeq Z/(\omega-E)\). Differentiating \(E=\varepsilon(\mathbf k)+\Sigma(\mathbf k,E(\mathbf k))\) by the chain rule gives
\[
E_i=\varepsilon_i+\Sigma_i+\Sigma_\omega E_i .
\]
Moving the last term to the left and dividing by \(1-\Sigma_\omega\) proves the claim. ∎

**Lemma 2 (second derivative anywhere on the band).**
\[
E_{ij}=Z\left[\varepsilon_{ij}+\Sigma_{ij}+\Sigma_{i\omega}E_j+\Sigma_{j\omega}E_i+\Sigma_{\omega\omega}E_iE_j\right].
\]

*Proof.* Differentiate the previous equation with respect to \(k_j\). Both \(\Sigma_i\) and \(\Sigma_\omega\) depend on \(k_j\) directly and through \(E\):
\[
E_{ij}=\varepsilon_{ij}+\left(\Sigma_{ij}+\Sigma_{i\omega}E_j\right)+\left(\Sigma_{j\omega}+\Sigma_{\omega\omega}E_j\right)E_i+\Sigma_\omega E_{ij}.
\]
Collecting \(E_{ij}\) on the left and dividing by \(1-\Sigma_\omega\) gives the result. ∎

*Proof of the theorem.* At an extremum \(E_i=0\) for every \(i\). The last three terms of Lemma 2 vanish, and division by \(\hbar^2\) gives the theorem. ∎

**Remark (limits).** If \(\Sigma\) is independent of \(\mathbf k\), then \(m^*=m_b/Z\). If it is independent of frequency, then \(Z=1\) and the self-energy acts through its curvature alone. By Lemma 1 the extremum obeys \(\varepsilon_i+\Sigma_i=0\), so it need not coincide with that of the bare band, and the bare curvature must be taken at the quasiparticle extremum.

## A self-energy that can be checked by diagonalization

Let a visible level \(\varepsilon(\mathbf k)\) couple through real amplitudes \(v_j(\mathbf k)\) to hidden levels \(d_j(\mathbf k)\) that do not couple to one another. An eigenvector with visible amplitude \(a\) and hidden amplitudes \(b_j\) obeys
\[
(E-\varepsilon)a=\sum_jv_jb_j,\qquad (E-d_j)b_j=v_ja .
\]
Inserting \(b_j=v_ja/(E-d_j)\) in the first equation gives
\[
E=\varepsilon+\Sigma(\mathbf k,E),\qquad \Sigma(\mathbf k,\omega)=\sum_j\frac{v_j^2}{\omega-d_j}.
\]
Normalization reads \(a^2[1+\sum_jv_j^2/(E-d_j)^2]=1\). The bracket is \(1-\Sigma_\omega\), so \(a^2=Z\): the weight is the visible share of the state.

A two-dimensional case, in Hartree atomic units with \(\mathbf k=(x,y)\), has
\[
\begin{aligned}
\varepsilon&=0.5x^2+0.9y^2+0.2xy+0.1x+0.05x^3,\\
d_1&=1.5+0.3x-0.1y^2,\qquad v_1=0.5+0.2x,\\
d_2&=2.2-0.4y+0.2x^2,\qquad v_2=0.3+0.3y-0.1x^2 .
\end{aligned}
\]
The bare minimum lies at \((-0.104,\,0.012)\) and that of the lowest eigenvalue at \((-0.017,\,0.051)\). At the latter, the theorem gives for the \(xx\) component
\[
0.9051\,(0.9948+0.0456)=0.9417 ,
\]
in units of \(1/m_e\). Differentiating the diagonalized band gives 0.9417 as well. Applying \(Z\) to the bare term alone would give 0.9460.

At the point displaced from the minimum by \((0.4,\,0.3)\), the theorem's expression gives 1.019, whereas Lemma 2 and diagonalization both give 0.971. The terms containing the slope are needed there.

**Remark (off-diagonal elements).** Let a second visible band \(\varepsilon_2\) be coupled to the first by \(\Sigma_{12}\), real and symmetric, with \(\Sigma_{12}=0\) at \(k=0\) for all frequencies near \(E_0\). Setting the determinant of the two-band problem to zero gives
\[
E=\varepsilon_1+\Sigma_{11}+\frac{\Sigma_{12}^2}{E-\varepsilon_2-\Sigma_{22}} .
\]
The last term acts as an addition to the diagonal self-energy. At \(k=0\) it and its frequency derivative vanish, so \(Z\) is unchanged. Its second derivative with respect to \(k_i\) and \(k_j\) is \(2\,\partial_i\Sigma_{12}\,\partial_j\Sigma_{12}/(E-\varepsilon_2-\Sigma_{22})\), and this must be added to the curvature of the diagonal self-energy inside the bracket of the theorem.

As an example, take visible bands \(0.5k^2\) and \(3+0.3k^2\), coupled to one hidden level at 2 with strengths 0.5 and \(0.6k\). The diagonal formula gives an inverse mass of 0.947. The correction lowers it to 0.935, the value found by diagonalization.

## Electron coupled to polar phonons

**Coupling strength.** Optical phonons of energy \(\hbar\omega_0\) couple to charges at \(\mathbf r_n\) through \(\sum_{\mathbf q}V_q\rho_{\mathbf q}(b_{\mathbf q}+b^\dagger_{-\mathbf q})\), with \(\rho_{\mathbf q}=\sum_ne^{i\mathbf q\cdot\mathbf r_n}\) and \(V_q\) real. For static charges, completing the square in the phonon operators lowers the energy by \(\sum_{\mathbf q}V_q^2|\rho_{\mathbf q}|^2/\hbar\omega_0\). For two charges at separation \(\mathbf r\), \(|\rho_{\mathbf q}|^2=2+2\cos\mathbf q\cdot\mathbf r\), so the phonons add an interaction with Fourier component \(-2V_q^2/\hbar\omega_0\).

This addition must change screening by the electrons alone, \(\varepsilon_\infty\), into full static screening, \(\varepsilon_s\). In a volume \(\Omega\),
\[
\frac{2V_q^2}{\hbar\omega_0}=\frac{e^2}{\varepsilon_0\Omega q^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\]
With \(q_0=\sqrt{2m_b\omega_0/\hbar}\), write \(V_q^2=4\pi\alpha(\hbar\omega_0)^2/(\Omega q_0q^2)\). Comparison gives
\[
\alpha=\frac{e^2q_0}{8\pi\varepsilon_0\hbar\omega_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\]

**Self-energy.** From here energies are in units of \(\hbar\omega_0\) and wave vectors in units of \(q_0\), so the bare band is \(k^2\). At zero temperature, keep states with at most one phonon. The hidden levels are then an electron at \(\mathbf k-\mathbf q\) plus a phonon \(\mathbf q\). Let their electron energy be \((\mathbf k-\mathbf q)^2+\Delta\), where \(\Delta\) is a constant shift. Eliminating them as before gives
\[
\Sigma=-4\pi\alpha\int\!\frac{d^3q}{(2\pi)^3}\,\frac1{q^2\left[\kappa^2+(\mathbf k-\mathbf q)^2\right]},\qquad \kappa^2=1+\Delta-\omega .
\]
The two factors are the Fourier transforms of \(1/(4\pi r)\) and \(e^{-\kappa r}/(4\pi r)\), so their convolution is the transform of the product. The angular average of the plane wave is \(\sin(kr)/(kr)\), and the integral becomes
\[
\frac1{4\pi k}\int_0^\infty\frac{\sin kr}{r}\,e^{-\kappa r}dr=\frac1{4\pi k}\arctan\frac k\kappa .
\]
The last step holds because the \(r\)-integral vanishes at \(k=0\) and has \(k\)-derivative \(\int_0^\infty\cos(kr)\,e^{-\kappa r}dr=\kappa/(\kappa^2+k^2)\). Hence
\[
\Sigma=-\frac{\alpha}{k}\arctan\frac k\kappa=-\frac\alpha\kappa+\frac{\alpha k^2}{3\kappa^3}+O(k^4).
\]

**Proposition.** In this one-phonon model, with \(\kappa\) taken at the band minimum,
\[
\frac{m_b}{m^*}=\frac{1+\alpha/(3\kappa^3)}{1+\alpha/(2\kappa^3)} .
\]

*Proof.* Since \(d\kappa/d\omega=-1/(2\kappa)\), the frequency derivative at \(k=0\) is \(\Sigma_\omega=(\alpha/\kappa^2)(-1/2\kappa)=-\alpha/(2\kappa^3)\). The curvature at fixed frequency is \(2\alpha/(3\kappa^3)\), and the bare curvature is 2. Insert these in the theorem and divide by the bare curvature. ∎

The two effects oppose each other. At fixed frequency the downward shift \(|\Sigma|\) weakens as \(k\) grows, which steepens the band and lightens the electron. As the energy rises with \(k\), however, it approaches the threshold for phonon emission and the shift strengthens; \(Z<1\) expresses this flattening. The second effect is the larger, because \(1/2>1/3\).

I choose \(\Delta=E_0\), which puts the emission threshold one phonon energy above the quasiparticle minimum. Then \(\kappa=1\) and \(E_0=-\alpha\), so
\[
\frac{m_b}{m^*}=\frac{1+\alpha/3}{1+\alpha/2}=1-\frac\alpha6+\frac{\alpha^2}{12}+O(\alpha^3).
\]
For \(\alpha\to\infty\) the expression would give \(m^*\to\tfrac32m_b\), but the neglect of states with several phonons has no justification there.

## Numbers for GaN-like parameters

The rough typical inputs are \(m_b=0.20\,m_e\), \(\hbar\omega_0=90\) meV, \(\varepsilon_\infty=5.3\), \(\varepsilon_s=9.5\) and a gap of 3.4 eV. They give \(1/q_0=1.455\) nm. With \(e^2/(8\pi\varepsilon_0)=0.720\) eV nm,
\[
\alpha=\frac{0.720}{1.455\times0.090}\left(\frac1{5.3}-\frac1{9.5}\right)=0.459 .
\]
The band minimum moves down by \(\alpha\hbar\omega_0=41\) meV when the phonon sum extends to infinite \(q\); cutting it off at the size of the Brillouin zone, about \(16\,q_0\), reduces this to about 40 meV. The remaining factors are
\[
Z=\frac1{1+0.2294}=0.8134,\qquad \frac{m_b}{m^*}=0.8134\,(1+0.1529)=0.938 .
\]
Thus \(m^*=1.066\,m_b=0.213\,m_e\). Solving the Dyson equation at \(k=0\) and \(k=0.02\,q_0\), with the phonon sum integrated numerically, gives a band curvature ratio of 0.93781, against 0.93782 from the formula. This confirms the derivation within the model; it does not measure the error of the one-phonon approximation. Feynman's variational treatment, which allows any number of phonons, gives \(m^*/m_b=1.082\) at this \(\alpha\), so the one-phonon increase of 6.6 % is probably too small by about 1.6 percentage points.

**Sensitivity to the treatment.** Setting \(\Delta=0\) leaves the internal band unshifted and gives \(m^*/m_b=1.043\). Another treatment also takes \(\Delta=0\) but evaluates \(\Sigma\) at the bare energy \(\omega=k^2\). Then \(\kappa=\sqrt{1-k^2}\), the arctangent becomes \(\arcsin k\), and
\[
E=k^2-\alpha\frac{\arcsin k}{k}=-\alpha+k^2\left(1-\frac\alpha6\right)+O(k^4),
\]
so \(m^*/m_b=1.083\). All three treatments agree to first order in \(\alpha\). Their mass increases of 4.3, 6.6 and 8.3 % differ by an amount comparable with the effect itself. The spread shows sensitivity to higher orders and is not an error bound.

**Shape of the bare band.** With \(\kappa=1\) held fixed, a bare band obeying \(\varepsilon(1+\varepsilon/E_g)=k^2\), where \(E_g\) is the gap in units of \(\hbar\omega_0\), and unit band overlaps, changes the mass ratio from 1.066 to 1.074. The two-band overlaps that accompany this dispersion bring it back to about 1.069. For this band the energy shift itself grows logarithmically with the cutoff in \(q\), while the mass ratio is insensitive to it. If instead one axis has a 10 % heavier bare mass, the ratio along that axis is 1.065.

Interband mixing can be estimated from a two-band picture with momentum coupling \(P\), where the band curvature is about \(2P^2/E_g\) and Bloch states mix at a rate \(P/E_g\). Then \(\partial_k\Sigma_{12}\sim|\Sigma|P/E_g\), and the off-diagonal correction relative to the band curvature is of order \((\Sigma/E_g)^2=1.5\times10^{-4}\). The change of the Bloch state with \(\mathbf k\) also alters the diagonal self-energy, and this effect is of first order: \(|\Sigma|/E_g=1.2\) % if the shift acts on the conduction orbital alone. These are orders of magnitude only.

**Temperature.** At 300 K the phonon occupation is \(n=0.032\). Emission is multiplied by \(1+n\), and absorption adds a term with weight \(n\) and \(\kappa^2=-1-i0\), hence \(\kappa=-i\). At \(k=0\) this term is \(-\alpha n/\kappa=-i\alpha n\), which is purely imaginary. Assumption 2 then holds only approximately, with a linewidth
\[
\Gamma=2\alpha n\hbar\omega_0=2.6\ \text{meV},
\]
small beside the phonon energy. With the bare parameters and the real pole position held fixed, the real part of the complex mass formula gives \(m^*/m_b=1.068\). At \(\tfrac32k_BT=39\) meV above the minimum, the zero-temperature quasiparticle band with \(\Delta=E_0\) and a parabolic bare band lies 1.4 % below its parabola, relative to that energy. The treatment at the bare energy gives 2.5 %, and the nonparabolicity of the bare band adds roughly another 1 %.

The lifetime \(\hbar/\Gamma=0.25\) ps corresponds to a mobility scale \(e\tau/m^*\approx2100\) cm²/Vs. This is a leading-order estimate for an electron near the band bottom. Absorbing a phonon removes on average only a third of its momentum; the estimate assumes that prompt re-emission removes the rest. This assumption fails at the very bottom of the band, where absorption leaves the electron just at the emission threshold and re-emission is slow. Including \(Z\) in the linewidth would lengthen the lifetime by a factor \(1/Z\approx1.2\).

**Real devices.** Good bulk GaN has a room-temperature mobility of roughly \(10^3\) cm²/Vs, the same order as this estimate, which omits acoustic phonons, impurities and defects. The input mass is also uncertain: a mass inferred from cyclotron motion, at cyclotron energies well below the phonon energy, already contains phonon dressing and should not be dressed again.

High carrier densities and strong fields in devices can break the assumption of a single cold electron. The effective density of states is \(2.5\times10^{18}\) cm⁻³, and the plasmon energy reaches the phonon energy at \(6.2\times10^{18}\) cm⁻³. A transistor channel with roughly \(10^{13}\) electrons per cm² within a few nanometres exceeds both. If screening removed the polar coupling entirely, the band-bottom mass in this model would return from 0.213 to 0.20 \(m_e\), a decrease of 6 %. This does not predict the mass in such a channel: its Fermi energy, about 0.12 eV, exceeds the phonon energy, and the nonparabolicity of the bare band raises the mass there by about \(2E/E_g\approx7\) %.

In a field of about 0.02 MV/cm, an electron accelerated freely from rest for one band-bottom lifetime gains roughly one phonon energy. Power devices sustain fields of order 1 MV/cm, where the mass at the minimum no longer describes the carriers; the present calculation does not size that change. The numerical output gives the values to more digits than these parameters warrant for a real material.

## Computed results

```
EXACT MODEL (atomic units)
bare minimum kx, ky: -0.1039, 0.0115 1/bohr
quasiparticle minimum: -0.0172, 0.0507 1/bohr
Z from self-energy: 0.90512
Z from eigenvector: 0.90512
bare inverse mass xx: 0.99483 1/m_e
Sigma curvature xx: 0.04555 1/m_e
formula inverse mass xx: 0.94168 1/m_e
diagonalized inverse mass xx: 0.94168 1/m_e
Z on bare term only, xx: 0.94600 1/m_e
away from minimum, short formula xx: 1.01855 1/m_e
away, full second derivative xx: 0.97125 1/m_e
away, diagonalized xx: 0.97125 1/m_e
mixed bands, diagonal formula: 0.94721 1/m_e
mixed bands, with off-diagonal: 0.93502 1/m_e
mixed bands, diagonalized: 0.93502 1/m_e
POLAR ELECTRON, ROUGH GaN PARAMETERS
bare mass: 0.20 m_e
phonon energy: 90.0 meV
dielectric constants: 5.3, 9.5
gap: 3.4 eV
alpha: 0.4587
length unit: 1.455 nm
band-edge shift: -41.28 meV
Z: 0.8134
Sigma curvature / bare curvature: 0.1529
m_bare/m*, formula: 0.93782
m_bare/m*, solved band: 0.93781
m*/m_bare: 1.0663
m*: 0.2133 m_e
m*/m_bare, Z alone: 1.2293
NEGLECTED EFFECTS
m*/m_bare, unshifted internal band: 1.0427
m*/m_bare, on-shell energy: 1.0828
m*/m_bare, nonparabolic bare band: 1.0745
m*/m_bare, heavy axis, 10% anisotropy: 1.0654
interband estimate, relative: 1.5e-04
temperature: 300 K
phonon occupation: 0.0317
m*/m_bare at temperature: 1.0681
absorption linewidth: 2.62 meV
lifetime: 0.251 ps
band-bottom mobility scale: 2071 cm2/Vs
energy 1.5 kT: 38.8 meV
band deviation from parabola there: -1.45 %
effective density of states: 2.47e+18 cm^-3
density for plasmon = phonon: 6.23e+18 cm^-3
field for one phonon energy per lifetime: 0.0186 MV/cm
```
